**Question: effective g values of Kramers doublets for S = 3/2 and S = 5/2**

I am stuck on an exercise on the spin Hamiltonian

$$H = D\left[S_z^2-\tfrac13 S(S+1)\right]+E\,(S_x^2-S_y^2)+g\mu_B\,\mathbf B\cdot\mathbf S .$$

Part (a) asks for the effective g values of both doublets of $S=3/2$ as functions of $E/D$. Part (b) asks to show that for $S=5/2$ and $E/D=1/3$ the middle doublet is isotropic with $g=30/7$. I do not see how to get a g value out of a mixed state. In (b) I get a cubic with ugly eigenvectors, and I do not see why a fully rhombic Hamiltonian should give anything isotropic. Is 30/7 exact?

**Answer**

I write $\lambda=E/D$, $h=g\mu_B B$ for the Zeeman energy, $\mathbf n$ for the field direction, $H_0$ for the zero-field part and $h_{\rm P}$ for Planck's constant. The true $g$ is isotropic unless stated. The effective value of a doublet is defined by $g'(\mathbf n)=g\lim_{h\to0}(\text{splitting})/h$, taken positive. Since $S(S+1)=S_x^2+S_y^2+S_z^2$,

$$H_0=\sum_i D_{ii}S_i^2,\qquad D_{xx}=-\tfrac D3+E,\quad D_{yy}=-\tfrac D3-E,\quad D_{zz}=\tfrac{2D}3,\quad \sum_i D_{ii}=0 .$$

### From a mixed state to g′

With $S_\pm=S_x\pm iS_y$, the cross terms cancel in $S_+^2+S_-^2=2(S_x^2-S_y^2)$, so the $E$ term is $\tfrac E2(S_+^2+S_-^2)$ and couples $m$ only to $m\pm2$. For half-integer $S$, $m$ and $-m$ differ by an odd integer, so the basis falls into two blocks exchanged by $m\to-m$. From $S_\pm|m\rangle=\sqrt{(S\mp m)(S\pm m+1)}\,|m\pm1\rangle$ one has $\langle m+1|S_+|m\rangle=\langle -m-1|S_-|-m\rangle$, and $m^2$ is even, so the two blocks are the same real matrix. Every eigenvector $\psi=\sum c_m|m\rangle$ has a degenerate partner $\psi'=\sum c_m|{-m}\rangle$ with the same real $c_m$.

For $h$ small against the gaps between doublets, the first-order energies are the eigenvalues of $h\,\mathbf n\cdot\mathbf S$ in the span of $\psi,\psi'$. $S_z$ acts within a block and $S_\pm$ act only between blocks. Define the real numbers

$$s=\langle\psi|S_z|\psi\rangle=-\langle\psi'|S_z|\psi'\rangle,\qquad p=\langle\psi|S_+|\psi'\rangle,\qquad q=\langle\psi|S_-|\psi'\rangle .$$

With $S_x=(S_++S_-)/2$ and $S_y=(S_+-S_-)/2i$, the $2\times2$ matrix has diagonal $\pm h s\,n_z$ and off-diagonal element $\tfrac h2[(p+q)n_x-i(p-q)n_y]$. A traceless Hermitian $2\times2$ matrix has eigenvalues $\pm\sqrt{\text{diagonal}^2+|\text{off-diagonal}|^2}$, so

$$g'(\mathbf n)^2=\sum_i g_i'^2n_i^2,\qquad g'_x=g|p+q|,\quad g'_y=g|p-q|,\quad g'_z=2g|s| .$$

If $g$ is a tensor diagonal on the same axes, $hn_i$ becomes $g_i\mu_BB_i$, and $g$ in each $g'_i$ becomes $g_i$.

Time reversal sends $\mathbf S\to-\mathbf S$, leaves $H_0$ unchanged and turns $H(\mathbf B)$ into $H(-\mathbf B)$, so the set of levels is the same at $\pm h$. When $g'\ne0$ the two branches have opposite slopes, which forces $E_2(h)=E_1(-h)$. The splitting $E_1(h)-E_1(-h)$ is odd in $h$, and its first correction relative to $g'\mu_BB$ is of order $(h/\text{gap})^2$.

### (a) S = 3/2

Here $S(S+1)/3=5/4$, so the diagonal is $D(9/4-5/4)=D$ for $\pm3/2$ and $D(1/4-5/4)=-D$ for $\pm1/2$. The ladder elements are $\sqrt3,\,2,\,\sqrt3$, so $\langle\tfrac12|S_+^2|{-\tfrac32}\rangle=2\sqrt3$ and the coupling is $\sqrt3E$. In the basis $(|{-\tfrac32}\rangle,|\tfrac12\rangle)$,

$$H_0=\begin{pmatrix}D&\sqrt3E\\ \sqrt3E&-D\end{pmatrix}=D\Delta\begin{pmatrix}\cos2\theta&\sin2\theta\\ \sin2\theta&-\cos2\theta\end{pmatrix},$$

with $\Delta=\sqrt{1+3\lambda^2}$, $\cos2\theta=1/\Delta$, $\sin2\theta=\sqrt3\lambda/\Delta$. On $(-\sin\theta,\cos\theta)$ the last matrix gives $(\sin(2\theta-\theta),-\cos(2\theta-\theta))$, which is $-1$ times the vector. For $D>0$ the lower doublet, at $-D\Delta$, is therefore

$$\psi=\cos\theta|\tfrac12\rangle-\sin\theta|{-\tfrac32}\rangle,\qquad \psi'=\cos\theta|{-\tfrac12}\rangle-\sin\theta|\tfrac32\rangle .$$

Using $\cos^2\theta=(1+\cos2\theta)/2$ and $\sin^2\theta=(1-\cos2\theta)/2$,

$$s=\tfrac12\cos^2\theta-\tfrac32\sin^2\theta=\cos2\theta-\tfrac12 .$$

Next, $S_+\psi'=2\cos\theta|\tfrac12\rangle$ gives $p=2\cos^2\theta=1+\cos2\theta$, and $S_-\psi'=\sqrt3\cos\theta|{-\tfrac32}\rangle-\sqrt3\sin\theta|\tfrac12\rangle$ gives $q=-2\sqrt3\sin\theta\cos\theta=-\sqrt3\sin2\theta=-3\lambda/\Delta$. The upper doublet is the orthogonal vector, obtained by $\theta\to\theta+\pi/2$, which reverses the signs of $\cos2\theta$ and $\sin2\theta$. With the upper sign for the lower doublet ($D>0$),

$$g'_x=g\left|1\pm\frac{1-3\lambda}{\Delta}\right|,\qquad g'_y=g\left|1\pm\frac{1+3\lambda}{\Delta}\right|,\qquad g'_z=g\left|1\mp\frac{2}{\Delta}\right| .$$

Since $3D_{ii}/D=(3\lambda-1,\,-3\lambda-1,\,2)$, all six are one formula in the doublet's energy $\varepsilon=\pm\sqrt{D^2+3E^2}$:

$$g'_i=g\left|1+\frac{3D_{ii}}{\varepsilon}\right| .$$

Changing the sign of $D$ at fixed $\lambda$ sends $H_0\to-H_0$: the states and $D_{ii}/\varepsilon$ stay, and the doublets change places. Because $\sum D_{ii}=0$ and $9\sum D_{ii}^2=9(\tfrac23D^2+2E^2)=6\varepsilon^2$, squaring and summing gives $\sum_i g_i'^2=g^2(3+0+6)=9g^2$ for each doublet and every $\lambda$.

A field along a principal axis can be solved exactly, which checks this. Take $i$ as quantization axis, $(j,k,i)$ cyclic. Then $H_0=D'[S_i^2-\tfrac54]+E'(S_j^2-S_k^2)$ with $D'=\tfrac32D_{ii}$ and $E'=\tfrac12(D_{jj}-D_{kk})$; for instance $-D'/3+E'=\tfrac12(D_{jj}+D_{kk})+\tfrac12(D_{jj}-D_{kk})=D_{jj}$. It is the same operator, so $D'^2+3E'^2=\varepsilon^2$. The block $(\tfrac32,-\tfrac12)$ has diagonal $D'+\tfrac32h$ and $-D'-\tfrac12h$, with mean $h/2$ and half-difference $D'+h$. Its levels, and those of the partner block ($h\to-h$), are

$$\tfrac h2\pm\sqrt{\varepsilon^2+3D_{ii}h+h^2},\qquad -\tfrac h2\pm\sqrt{\varepsilon^2-3D_{ii}h+h^2}.$$

To first order the pair near $\varepsilon$ lies at $\varepsilon\pm\tfrac h2(1+3D_{ii}/\varepsilon)$, as found above.

At $\lambda=0$ and $g=2$ the values $(g'_x,g'_y,g'_z)$ are $(4,4,2)$ for the pure $\pm\tfrac12$ doublet and $(0,0,6)$ for $\pm\tfrac32$, which $S_\pm$ cannot connect. At $\lambda=1/3$, $\Delta=2/\sqrt3$, and one gets $(1,\sqrt3+1,\sqrt3-1)g=(2.000,5.464,1.464)$ below and the same with $y$ and $z$ exchanged above.

For numbers take the round model values $D=5\ \text{cm}^{-1}$, $\lambda=0.1$, $g=2$, $\nu=9.5$ GHz, so $h_{\rm P}\nu=0.31689\ \text{cm}^{-1}$, with $\mu_B=0.466864\ \text{cm}^{-1}/\text T$. Then $\Delta=1.014889$, $\theta=4.91^\circ$, and the gap is $2D\Delta=10.149\ \text{cm}^{-1}$ (304.3 GHz). With $\cos2\theta=0.985329$ and $\sqrt3\sin2\theta=0.295599$, the lower doublet has

$$g'_x=2(1+0.985329-0.295599)=3.3795,\qquad g'_y=2(1+0.985329+0.295599)=4.5619,$$

and $g'_z=2(2\times0.985329-1)=1.9413$. The upper one has $g'_x=2(1-0.985329+0.295599)=0.6205$, $g'_y=2|1-0.985329-0.295599|=0.5619$, $g'_z=2(1+2\times0.985329)=5.9413$. The squares sum to 36 in both. A mixing angle of five degrees separates the lower $g'_x$ and $g'_y$ by more than one unit, because $g'_y-g'_x=2g|q|$ and $q=-3\lambda/\Delta$ is of first order in $\lambda$. Resonance in the lower doublet along $x$ falls at $B=0.31689/(0.466864\times3.3795)=200.85$ mT, and at 148.79 and 349.64 mT along $y$ and $z$. Full diagonalization gives 200.90, 148.81 and 349.68 mT, at most 0.05 mT above the first-order fields.

### (b) S = 5/2 at E/D = 1/3

The secular cubic is the same whichever principal axis ($x$, $y$ or $z$) is used for quantization, since the two-block structure holds for each and each block holds each doublet energy once; the choice of axis only decides how simple the eigenvectors look. At $\lambda=1/3$, $D_{xx}=0$ and $D_{zz}=-D_{yy}=2D/3$:

$$H_0=\tfrac{2D}{3}\,(S_z^2-S_y^2).$$

The rotation $U=e^{-i\pi S_x/2}$ gives $US_yU^\dagger=S_z$ and $US_zU^\dagger=-S_y$, so $UH_0U^\dagger=-H_0$. The three doublet energies are symmetric about zero, and the middle one is zero. Also $U(H_0+hS_y)U^\dagger=-(H_0-hS_z)$, and by time reversal $H_0-hS_z$ has the spectrum of $H_0+hS_z$. The levels for a field along $y$ are thus minus those for a field along $z$, at any $h$. The middle doublet has $g'_y=g'_z$, and the lowest along $y$ matches the highest along $z$. This argument says nothing about $g'_x$, which has to be computed.

Relabel cyclically, $x'=y$, $y'=z$, $z'=x$, which preserves the commutators. Then $H_0=-\tfrac{2D}3(S_{x'}^2-S_{y'}^2)=-\tfrac D3(S_+^2+S_-^2)$, with ladder operators and $m$ referred to $z'$. The ladder elements from $-\tfrac52$ upward are $\sqrt5,\sqrt8,3,\sqrt8,\sqrt5$, so $\langle\tfrac52|S_+^2|\tfrac12\rangle=\sqrt{40}=2\sqrt{10}$ and $\langle\tfrac12|S_+^2|{-\tfrac32}\rangle=3\sqrt8=6\sqrt2$. In the basis $(\tfrac52,\tfrac12,-\tfrac32)$,

$$H_0=-\tfrac{2D}3M,\qquad M=\begin{pmatrix}0&\sqrt{10}&0\\ \sqrt{10}&0&3\sqrt2\\ 0&3\sqrt2&0\end{pmatrix}.$$

The secular equation is $-\mu^3+(10+18)\mu=0$, so $\mu=0,\pm\sqrt{28}$ and the energies are $0,\mp\tfrac{4\sqrt7}3D$.

For any real vector $\psi=(c_1,c_2,c_3)$ the partner is $\psi'=c_1|{-\tfrac52}\rangle+c_2|{-\tfrac12}\rangle+c_3|\tfrac32\rangle$. Then $S_+\psi'=\sqrt5c_1|{-\tfrac32}\rangle+3c_2|\tfrac12\rangle+\sqrt5c_3|\tfrac52\rangle$ and $S_-\psi'=\sqrt8c_2|{-\tfrac32}\rangle+\sqrt8c_3|\tfrac12\rangle$, so

$$s=\tfrac52c_1^2+\tfrac12c_2^2-\tfrac32c_3^2,\qquad p=2\sqrt5\,c_1c_3+3c_2^2,\qquad q=2\sqrt8\,c_2c_3,$$

and in the original labels $g'_x=2g|s|$, $g'_y=g|p+q|$, $g'_z=g|p-q|$.

For $\mu=0$ the first row of $M$ gives $c_2=0$ and the second $\sqrt{10}c_1+3\sqrt2c_3=0$, hence $\psi_0=(3,0,-\sqrt5)/\sqrt{14}$. Then

$$s=\frac{\tfrac{45}2-\tfrac{15}2}{14}=\frac{15}{14},\qquad p=\frac{2\sqrt5\cdot3\cdot(-\sqrt5)}{14}=-\frac{15}7,\qquad q=0 .$$

So $2|s|=|p\pm q|=15/7$, and

$$g'_x=g'_y=g'_z=\tfrac{15}7\,g ,$$

which by $g'(\mathbf n)^2=\sum g_i'^2n_i^2$ holds in every direction. The exact number is the ratio $15/7$. It gives $30/7=4.28571$ only for $g=2$; the free-electron value $2.002319$ gives $4.29068$, and a diagonal $g$ tensor gives the anisotropic set $\tfrac{15}7g_i$.

The outer doublets are $(\sqrt{10},\mu,3\sqrt2)/\sqrt{56}$ with $\mu=\pm\sqrt{28}$, since the middle row of $M$ yields $10+18=\mu^2$. Here $s=(25+14-27)/56=3/14$, $p=(60+84)/56=18/7$ and $q=\pm48\sqrt7/56=\pm6\sqrt7/7$. For $D>0$ the lowest has $\mu>0$, so $(g'_x,g'_y,g'_z)=\tfrac g7(3,\,18+6\sqrt7,\,18-6\sqrt7)$, which is $(0.857,9.678,0.607)$ for $g=2$; the highest has $y$ and $z$ exchanged.

### What spoils the isotropy

Let $\lambda=\tfrac13+\delta$. The extra term is $\delta D(S_x^2-S_y^2)$, and $S_x^2-S_y^2=\tfrac32S_x^2-\tfrac12\mathbf S^2+\tfrac12(S_z^2-S_y^2)$. The second piece is a constant and the third rescales $H_0$, so the perturbation that mixes states is $V=\tfrac32\delta D\,S_{z'}^2$. It is diagonal, so $V\psi_0$ lies in the plane of $\psi_0$ and $\phi=(\sqrt5,0,3)/\sqrt{14}$, with

$$\langle\phi|V|\psi_0\rangle=\tfrac32\delta D\,\frac{3\sqrt5\cdot\tfrac{25}4-3\sqrt5\cdot\tfrac94}{14}=\frac{9\sqrt5}{7}\,\delta D .$$

The first-order equation is $H_0\psi_1=-\langle\phi|V|\psi_0\rangle\,\phi$. Since $H_0|\tfrac12\rangle=-\tfrac{2D}3(\sqrt{10},0,3\sqrt2)=-\tfrac{2D}3\sqrt{28}\,\phi$, the solution is $\psi_1=c_2|\tfrac12\rangle$ with

$$c_2=\frac{9\sqrt5\,\delta}{7}\cdot\frac{3}{2\sqrt{28}}=\frac{27\sqrt5}{28\sqrt7}\,\delta=0.8149\,\delta .$$

The coefficients $c_1,c_3$ do not change at this order, so $s$ and $p$ change only at $\delta^2$, while $q=-2\sqrt8\cdot\tfrac{27\cdot5}{28\sqrt{98}}\delta=-\tfrac{135}{49}\delta$. As $p$ is negative too,

$$g'_{y}=g\left(\tfrac{15}7+\tfrac{135}{49}\delta\right),\qquad g'_{z}=g\left(\tfrac{15}7-\tfrac{135}{49}\delta\right),\qquad g'_x=\tfrac{15}7g\qquad(\text{first order in }\delta).$$

At $\lambda=0.30$, $\delta=-0.03333$, and $g'_y=2(15/7-2.7551\times0.03333)=4.102$, $g'_z=4.469$. The diagonalized values are $g'_x=4.256$, $g'_y=4.094$, $g'_z=4.471$; the largest neglected piece is in $g'_x$, 0.03 below 30/7. On a grid of 112 points from $\lambda=0$ to $0.333$ the program finds $g'_z>g'_y$ throughout, which is a sampling and not a proof that $1/3$ is the only isotropic point in $0\le\lambda\le1/3$. Outside that range the same operator recurs with the axes relabelled: $\lambda=-1/3$ gives $H_0=\tfrac{2D}3(S_z^2-S_x^2)$ and $D=0$ gives $H_0=E(S_x^2-S_y^2)$, and both have the isotropic $15/7$.

For $S=5/2$ fourth-order terms are allowed. Take a cubic one on the same axes, $\tfrac a6W$ with $W=\sum_iS_i^4$, unchanged by the relabelling. In $S_{x'}^4+S_{y'}^4=\tfrac1{16}[(S_++S_-)^4+(S_+-S_-)^4]$ the terms odd in $S_-$ cancel, so $W$ changes $m$ by $0$ or $\pm4$ and keeps $\psi_0$ in the same plane. The off-diagonal element is $\tfrac18\sqrt5\sqrt8\cdot3\cdot\sqrt8=3\sqrt5$. The diagonal is $m^4$ plus $\tfrac18$ of the sum over the six orderings of two $S_+$ and two $S_-$, each a product of two squared ladder elements. For $m=\tfrac52$ two survive, $5\cdot8+5\cdot5=65$, giving $\tfrac{65}8+\tfrac{625}{16}=\tfrac{755}{16}$. For $|m|=\tfrac32$ five survive, $8\cdot9+8\cdot8+8\cdot5+5\cdot5+5\cdot8=241$, giving $\tfrac{241}8+\tfrac{81}{16}=\tfrac{563}{16}$. Hence

$$\tfrac a6\langle\phi|W|\psi_0\rangle=\frac a6\cdot\frac{3\sqrt5\cdot12+3\sqrt5\,(9-5)}{14}=\frac{4\sqrt5}{7}\,a ,$$

which at first order acts as $\delta=4a/9D$ and shifts $g'_{y,z}$ by $\pm\tfrac{60}{49}\tfrac aD\,g$.

A finite field is the last effect. Along $x$, with $k=2D/3$ and level $w$, the block has diagonal $A=\tfrac52h-w$, $B'=\tfrac12h-w$, $C=-\tfrac32h-w$ and determinant

$$AB'C-18k^2A-10k^2C=AB'C-30k^2h+28k^2w=0 .$$

The leading root is $w=\tfrac{15}{14}h$. Inserting it, $AB'C=\tfrac{20\cdot(-8)\cdot(-36)}{14^3}h^3=\tfrac{720}{343}h^3$, so $w=\tfrac{15}{14}h-\tfrac{180}{2401}h^3/k^2$. The partner block has $h\to-h$, and the equation is odd under reversing both $h$ and $w$, so the splitting is $2w$. With $\tfrac{14}{15}\cdot\tfrac{180}{2401}=\tfrac{24}{343}$ and $1/k^2=9/4D^2$,

$$g'_x(B)=\tfrac{15}7g\left[1-\tfrac{54}{343}\left(\tfrac hD\right)^2\right]\qquad(\text{leading order in }h/D).$$

For the model values $D=1\ \text{cm}^{-1}$, $E=D/3$, $g=2$, the outer doublets lie at $\pm3.528\ \text{cm}^{-1}$ (105.8 GHz from the middle one). At 9.5 GHz the first-order field is $B_0=0.31689/(0.466864\times4.28571)=158.38$ mT, where $h/D=0.14788$. Solving the resonance condition to leading order raises it along $x$ by $0.1574\times0.14788^2=0.00344$ of $B_0$, to 158.92 mT, equal to the diagonalized value at this precision. Along $y$ and $z$ the exact field is 158.69 mT, the same for both as the rotation requires; the coefficient there, 0.0886 in place of 0.1574, is numerical and not derived here. Along $[111]$ the field is 158.50 mT. The apparent values $h_{\rm P}\nu/\mu_BB$ are 4.271, 4.277, 4.277 and 4.282, these four below 30/7, although not every direction is (near $[011]$ the value is about 4.288); they also depend on the direction, so at finite field the isotropy is only approximate.

The numerical check tests these formulas against weak-field diagonalization (both signs of $D$ for part (a) and for 15/7, random directions included), finite-difference slopes, and exact traces $2\,\mathrm{tr}(PS_iPS_j)=\delta_{ij}(g'_i/g)^2$ with the doublet projector $P$ built in the original $S_z$ basis.

## Numbers as computed

```
g = 2.0, nu = 9.50 GHz, h nu = 0.31689 cm^-1
muB/hc = 0.466864 cm^-1/T, free-electron g = 2.002319
S=3/2: D = 5.00 cm^-1, E/D = 0.10, E = 0.50 cm^-1
D_xx, D_yy, D_zz = -1.1667, -2.1667, 3.3333 cm^-1
Delta = 1.014889, theta = 4.9132 deg
cos2theta = 0.985329, sqrt3 sin2theta = 0.295599
|eps| = 5.07445 cm^-1, gap = 10.14889 cm^-1 = 304.26 GHz
lower g'x,y,z = 3.3795, 4.5619, 1.9413; sum of squares = 36.0000
upper g'x,y,z = 0.6205, 0.5619, 5.9413; sum of squares = 36.0000
lower B_res x,y,z from g' = 200.85, 148.79, 349.64 mT
lower B_res x,y,z exact   = 200.90, 148.81, 349.68 mT
E/D = 0.0000 lower g' = 4.000, 4.000, 2.000
E/D = 0.0000 upper g' = 0.000, 0.000, 6.000
E/D = 0.3333 lower g' = 2.000, 5.464, 1.464
E/D = 0.3333 upper g' = 2.000, 1.464, 5.464
S=5/2: D = 1.00 cm^-1, E = 0.33333 cm^-1
outer doublets at -3.52767 and 3.52767 cm^-1 (gap 105.76 GHz)
middle: <Sz'> = 1.071429, <S+> = -2.142857, |<S->| = 0.000000
exact g'/g of the middle doublet = 15/7
lowest g'x,y,z = 0.8571, 9.6784, 0.6073
middle g'x,y,z = 4.2857, 4.2857, 4.2857
highest g'x,y,z = 0.8571, 0.6073, 9.6784
middle g' for g = 2: 4.28571; for free-electron g: 4.29068
d(g'/g)/d(E/D) y,z = 2.7551, -2.7551
d(g'/g)/d(a/D) y,z = 1.2245, -1.2245
amplitude of |1/2> per unit delta = 0.8149
coefficient of -(h/D)^2 in relative g', x,y,z = 0.1574, 0.0886, 0.0886
B_res from g' = 158.38 mT, h = 0.14788 cm^-1, h/D = 0.14788
relative field correction along x = 0.00344, B = 158.92 mT
B_res exact x,y,z,[111] = 158.92, 158.69, 158.69, 158.50 mT
apparent g' x,y,z,[111] = 4.2709, 4.2773, 4.2773, 4.2824
E/D = 0.30, delta = -0.03333
middle g'x,y,z exact  = 4.2555, 4.0935, 4.4713
middle g'x,y,z linear = 4.2857, 4.1020, 4.4694
```
